# Extrinsic transconductance of a saturated transistor with source contact resistance: a program that tests the result

```python
# Result under test: a saturated transistor with intrinsic transconductance g_i
# and source resistance R_s has, at its terminals, g_ext = g_i / (1 + g_i R_s).
# Circuit units: V, mA/um, mS/um, kohm um (so that mS/um * kohm um = 1).
# Gate voltages are measured from threshold. R_d: drain resistance,
# g_d: output conductance. The ballistic estimate is done in SI units.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import e, hbar, k, m_e, epsilon_0, pi

g_i = 2.0            # mS/um
R_s = 0.1            # kohm um
R_d = 0.1            # kohm um
current = 0.3        # mA/um, operating current
V_D = 0.5            # V, external drain voltage
T0 = 300.0           # K


def slope(function, x, h=1e-4):
    return (function(x + h) - function(x - h)) / (2 * h)


def solve_current(law, v_gate, r_source, r_drain):
    """Terminal current from the full nonlinear circuit."""
    def mismatch(i):
        return law(v_gate - i * r_source,
                   V_D - i * (r_source + r_drain)) - i
    return brentq(mismatch, 0.0, 1.0, xtol=1e-14, rtol=1e-14)


def extrinsic(g, r_source, g_d=0.0, r_drain=0.0):
    return g / (1 + g * r_source + g_d * (r_source + r_drain))


# Two different saturated devices, both with slope g_i at the chosen current
drive_square = 2 * current / g_i
drive_linear = current / g_i
V_DS_internal = V_D - current * (R_s + R_d)


def square_law(v_gs, v_ds, g_d=0.0):
    base = current * (max(v_gs, 0.0) / drive_square) ** 2
    return base * (1 + g_d / current * (v_ds - V_DS_internal))


def linear_law(v_gs, v_ds):
    return g_i * max(v_gs, 0.0)


g_ext = extrinsic(g_i, R_s)
assert V_DS_internal > drive_square     # square-law device is saturated
for law, drive in ((square_law, drive_square), (linear_law, drive_linear)):
    v_bias = drive + current * R_s
    assert abs(slope(lambda v: law(v, V_DS_internal), drive) - g_i) < 1e-7
    measured = slope(lambda v: solve_current(law, v, R_s, R_d), v_bias)
    assert abs(measured - g_ext) < 1e-6

# Without output conductance the drain resistance has no effect
v_square = drive_square + current * R_s
for other_R_d in (0.0, 0.3):
    assert V_D - current * (R_s + other_R_d) > drive_square
    measured = slope(
        lambda v: solve_current(square_law, v, R_s, other_R_d), v_square)
    assert abs(measured - g_ext) < 1e-6

# With output conductance it does
g_d = 0.1


def leaky_law(v_gs, v_ds):
    return square_law(v_gs, v_ds, g_d)


g_leaky = extrinsic(g_i, R_s, g_d, R_d)
measured = slope(lambda v: solve_current(leaky_law, v, R_s, R_d), v_square)
assert abs(measured - g_leaky) < 1e-6
assert abs(measured - g_ext) > 0.01

# A finite gate step followed through the linear device
step = 0.012
v_linear = drive_linear + current * R_s
i_before = solve_current(linear_law, v_linear, R_s, R_d)
i_after = solve_current(linear_law, v_linear + step, R_s, R_d)
delta_i = i_after - i_before
source_rise = delta_i * R_s
assert abs(delta_i / step - g_ext) < 1e-9

# Source resistance that falls as the gate voltage rises
R_slope = -0.05      # kohm um / V


def current_variable_contact(v):
    r = R_s + R_slope * (v - v_linear)
    return solve_current(linear_law, v, r, R_d)


g_contact = g_i * (1 - current * R_slope) / (1 + g_i * R_s)
assert abs(slope(current_variable_contact, v_linear) - g_contact) < 1e-6

# Self-heating: intrinsic transconductance proportional to 1/T
R_th = 500.0         # K um / mW
heating = R_th * current * V_D


def current_heated(v):
    def mismatch(i):
        temperature = T0 + R_th * i * V_D
        return g_i * T0 / temperature * (v - i * R_s) - i
    return brentq(mismatch, 0.0, 1.0, xtol=1e-14, rtol=1e-14)


v_hot = current * (1 + heating / T0) / g_i + current * R_s
assert abs(current_heated(v_hot) - current) < 1e-10
g_heated = 1 / ((1 + 2 * heating / T0) / g_i + R_s)
assert abs(slope(current_heated, v_hot) - g_heated) < 1e-6
g_i_hot = g_i * T0 / (T0 + heating)
g_hot_fast = extrinsic(g_i_hot, R_s)

# Ballistic ceiling of g_i: only carriers moving toward the drain are filled
mass_ratio = 0.45
mass = mass_ratio * m_e
eot = 1e-9
C_ox = 3.9 * epsilon_0 / eot
kT = k * T0
half_dos = mass / (pi * hbar**2)   # two spins, two valleys, half of k-space


def occupation(x, eta):
    return 1 / (np.exp(x - eta) + 1)


def density(eta):
    return half_dos * kT * quad(lambda x: occupation(x, eta), 0, 60,
                                epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def ballistic_current(eta):
    # x = u*u removes the square-root endpoint
    integral = quad(lambda u: 2 * u * u * occupation(u * u, eta), 0, 8,
                    epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return e * half_dos * kT * (2 / pi) * np.sqrt(2 * kT / mass) * integral


# Dilute limit against a direct one-dimensional velocity average
v_unit = np.sqrt(kT / mass)
top = quad(lambda s: s * np.exp(-s * s / 2), 0, 12)[0]
bottom = quad(lambda s: np.exp(-s * s / 2), 0, 12)[0]
v_thermal = v_unit * top / bottom
v_dilute = ballistic_current(-9.0) / (e * density(-9.0))
assert abs(v_dilute / v_thermal - 1) < 1e-3   # residual degeneracy

current_SI = current * 1e3         # A/m
eta0 = brentq(lambda x: ballistic_current(x) - current_SI, -6, 6)
n0 = density(eta0)
v_injection = current_SI / (e * n0)


def gate_voltage(eta):
    return e * density(eta) / C_ox + eta * kT / e


g_ceiling = (slope(ballistic_current, eta0, 1e-3)
             / slope(gate_voltage, eta0, 1e-3)) * 1e-3   # mS/um
assert g_ceiling > g_i
field = e * n0 / (3.9 * epsilon_0) * 1e-8                 # MV/cm


def change(value):
    return 100 * (value / g_ext - 1)


print(f"intrinsic transconductance: {g_i:.2f} mS/um")
print(f"source resistance: {1e3 * R_s:.0f} ohm um")
print(f"drain resistance: {1e3 * R_d:.0f} ohm um")
print(f"product g_i R_s: {g_i * R_s:.3f} (pure number)")
print(f"extrinsic transconductance: {g_ext:.4f} mS/um")
print(f"same, converted: {1e3 * g_ext:.0f} S/m")
print(f"loss relative to intrinsic: {100 * (1 - g_ext / g_i):.2f} %")
print(f"upper limit 1/R_s: {1 / R_s:.1f} mS/um")
print(f"operating current: {current:.2f} mA/um")
print(f"external drain voltage: {V_D:.2f} V")
print(f"internal drain-source voltage: {V_DS_internal:.3f} V")
print(f"static source drop: {1e3 * current * R_s:.1f} mV")
print(f"applied gate step: {1e3 * step:.2f} mV")
print(f"rise of internal source: {1e3 * source_rise:.2f} mV")
print(f"step left for channel: {1e3 * (step - source_rise):.2f} mV")
print(f"current step: {1e3 * delta_i:.2f} uA/um")
for r in (0.0, 0.05, 0.1, 0.2, 0.5):
    print(f"g_ext at R_s = {1e3 * r:.0f} ohm um: "
          f"{extrinsic(g_i, r):.3f} mS/um")
print(f"assumed output conductance: {g_d:.2f} mS/um")
print(f"g_ext with it: {g_leaky:.3f} mS/um, change {change(g_leaky):.1f} %")
print(f"assumed dR_s/dV_G: {1e3 * R_slope:.0f} ohm um/V")
print(f"g_ext with it: {g_contact:.3f} mS/um, "
      f"change {change(g_contact):.1f} %")
print(f"base temperature: {T0:.0f} K")
print(f"assumed thermal resistance: {R_th:.0f} K um/mW")
print(f"dissipated power: {current * V_D:.3f} mW/um")
print(f"temperature rise: {heating:.1f} K")
print(f"intrinsic value when hot: {g_i_hot:.3f} mS/um")
print(f"hot channel, fast signal: {g_hot_fast:.3f} mS/um, "
      f"change {change(g_hot_fast):.1f} %")
print(f"self-heated dc slope: {g_heated:.3f} mS/um, "
      f"change {change(g_heated):.1f} %")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"equivalent oxide thickness: {eot * 1e9:.1f} nm")
print(f"oxide capacitance: {C_ox * 100:.2f} uF/cm2")
print(f"thermal injection velocity, dilute: {v_thermal * 100:.2e} cm/s")
print(f"ballistic injection velocity: {v_injection * 100:.2e} cm/s")
print(f"ballistic channel density: {n0 * 1e-4:.2e} cm^-2")
print(f"Fermi level minus band edge: {1e3 * eta0 * kT / e:.1f} meV")
print(f"ballistic ceiling of g_i: {g_ceiling:.2f} mS/um")
print(f"assumed g_i over ceiling: {g_i / g_ceiling:.2f}")
print(f"equivalent oxide field: {field:.2f} MV/cm")
print("done: every assertion held")
```

Running it gives:

```
intrinsic transconductance: 2.00 mS/um
source resistance: 100 ohm um
drain resistance: 100 ohm um
product g_i R_s: 0.200 (pure number)
extrinsic transconductance: 1.6667 mS/um
same, converted: 1667 S/m
loss relative to intrinsic: 16.67 %
upper limit 1/R_s: 10.0 mS/um
operating current: 0.30 mA/um
external drain voltage: 0.50 V
internal drain-source voltage: 0.440 V
static source drop: 30.0 mV
applied gate step: 12.00 mV
rise of internal source: 2.00 mV
step left for channel: 10.00 mV
current step: 20.00 uA/um
g_ext at R_s = 0 ohm um: 2.000 mS/um
g_ext at R_s = 50 ohm um: 1.818 mS/um
g_ext at R_s = 100 ohm um: 1.667 mS/um
g_ext at R_s = 200 ohm um: 1.429 mS/um
g_ext at R_s = 500 ohm um: 1.000 mS/um
assumed output conductance: 0.10 mS/um
g_ext with it: 1.639 mS/um, change -1.6 %
assumed dR_s/dV_G: -50 ohm um/V
g_ext with it: 1.692 mS/um, change 1.5 %
base temperature: 300 K
assumed thermal resistance: 500 K um/mW
dissipated power: 0.150 mW/um
temperature rise: 75.0 K
intrinsic value when hot: 1.600 mS/um
hot channel, fast signal: 1.379 mS/um, change -17.2 %
self-heated dc slope: 1.176 mS/um, change -29.4 %
effective mass: 0.45 electron masses
equivalent oxide thickness: 1.0 nm
oxide capacitance: 3.45 uF/cm2
thermal injection velocity, dilute: 8.02e+06 cm/s
ballistic injection velocity: 8.56e+06 cm/s
ballistic channel density: 2.19e+12 cm^-2
Fermi level minus band edge: -14.6 meV
ballistic ceiling of g_i: 2.39 mS/um
assumed g_i over ceiling: 0.84
equivalent oxide field: 1.02 MV/cm
done: every assertion held
```
